# Magic widths for suppressing TM lateral leakage in shallow silicon ribs: a program that tests the result

```python
"""Magic widths of a shallow-etched silicon rib.
Result under test: lateral leakage of the fundamental TM-like mode vanishes near
    W_m = m * lambda / sqrt(n_TE**2 - N**2),  m = 1, 2, ...
n_TE: TE0 index of the core slab; N: effective index of the rib mode.
Independent road: full-vector leaky-mode solution, finite differences in y
(vertical), analytic functions in x (lateral), complex beta along z.
Fields exp(i beta z - i omega t); magnetic field multiplied by the vacuum
impedance. Lengths are in micrometres inside the program.
TE slab modes: h_y = phi*g.  TM slab modes: E_y = psi*g/eps.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar

LAM, H_CORE, ETCH = 1.55, 0.220, 0.020
N_SI, N_OX = 3.476, 1.444
K0 = 2 * np.pi / LAM


# ---------- closed-form road: slab dispersion and magic condition ----------
def slab_index(pol, h, lam=LAM, n_si=N_SI):
    k0 = 2 * np.pi / lam
    ratio = 1.0 if pol == "TE" else (n_si / N_OX) ** 2

    def mismatch(n):
        ky = np.sqrt(n_si**2 - n**2)
        return k0 * ky * h / 2 - np.arctan(ratio * np.sqrt(n**2 - N_OX**2) / ky)
    return brentq(mismatch, N_OX + 1e-10, n_si - 1e-10, xtol=1e-13)


def lateral_index(n1, n2, width, lam=LAM):
    """Even TM-like mode from the two TM slab indices."""
    k0 = 2 * np.pi / lam

    def mismatch(n):
        k, g = np.sqrt(n1**2 - n**2), np.sqrt(n**2 - n2**2)
        return k0 * k * width / 2 - np.arctan(g * n1**2 / (k * n2**2))
    return brentq(mismatch, n2 + 1e-11, n1 - 1e-11, xtol=1e-13)


def magic(m, n_te, n_mode, lam=LAM):
    return m * lam / np.sqrt(n_te**2 - n_mode**2)


def design_width(m, lam=LAM, h=H_CORE, etch=ETCH, n_si=N_SI):
    n_te = slab_index("TE", h, lam, n_si)
    n1 = slab_index("TM", h, lam, n_si)
    n2 = slab_index("TM", h - etch, lam, n_si)
    return brentq(lambda w: w - magic(m, n_te, lateral_index(n1, n2, w, lam), lam),
                  0.3 * m, 1.5 * m)


# ---------- full-vector road ----------
def slab_modes(eps_c, cell):
    """All discrete TE and TM modes of one layered region between metal lids."""
    n = len(cell)
    i = np.arange(n - 1)
    diff = np.zeros((n, n - 1))
    diff[i, i], diff[i + 1, i] = 1.0, -1.0
    dual = (cell[:-1] + cell[1:]) / 2
    eps_n = (eps_c[:-1] * cell[:-1] + eps_c[1:] * cell[1:]) / (2 * dual)
    a = diff / np.sqrt(cell)[:, None] / np.sqrt(dual)
    kte, v = np.linalg.eigh(-a.T @ a + np.diag(K0**2 * eps_n))
    kte, v = kte[::-1], v[:, ::-1]
    root = np.sqrt(eps_c / cell)
    b = root[:, None] * diff / np.sqrt(eps_n * dual)
    ktm, u = np.linalg.eigh(-b @ b.T + np.diag(K0**2 * eps_c))
    ktm, u = ktm[::-1], u[:, ::-1]
    phi, psi = v / np.sqrt(dual)[:, None], u * root[:, None]
    sv, su = np.ones(n - 1), np.ones(n)
    sv[0], su[0] = np.sign(phi[:, 0].sum()), np.sign(psi[:, 0].sum())
    phi, psi, v, u = phi * sv, psi * su, v * sv, u * su
    return dict(kte=kte, ktm=ktm, phi=phi, psi=psi, eps_c=eps_c,
                phi_inv=v.T * np.sqrt(dual), psi_inv=u.T / root,
                dphi=(diff / cell[:, None]) @ phi,
                dpsi=-(diff.T / dual[:, None]) @ psi / eps_n[:, None],
                cell=cell, dual=dual)


def build(etch, step=0.005):
    out = [step]
    while sum(out) < 1.2:
        out.append(out[-1] * 1.15)
    n_core, n_etch = round(H_CORE / step), round(etch / step)
    cell = np.array(out[::-1] + [step] * n_core + out)
    eps1 = np.full(len(cell), N_OX**2)
    eps1[len(out):len(out) + n_core] = N_SI**2
    eps2 = eps1.copy()
    eps2[len(out) + n_core - n_etch:len(out) + n_core] = N_OX**2
    r1, r2 = slab_modes(eps1, cell), slab_modes(eps2, cell)
    te = r2["phi_inv"] @ r1["phi"]
    tm = r2["psi_inv"] @ ((eps2 / eps1)[:, None] * r1["psi"])
    x = r2["phi_inv"] @ (r1["dpsi"] / r1["ktm"] - (r2["dpsi"] / r2["ktm"]) @ tm)
    y = r2["psi_inv"] @ (r1["dphi"] / r1["kte"] - (r2["dphi"] / r2["kte"]) @ te)
    return dict(r1=r1, r2=r2, te=te, tm=tm, x=x, y=y,
                psi12=r2["psi_inv"] @ r1["psi"])


def core_functions(k2, beta, half, x):
    """Odd and even lateral functions and slopes; evanescent ones are scaled."""
    osc = k2 > (beta**2).real
    p = np.where(osc, np.sqrt(k2 - beta**2 + 0j), 0)
    g = np.where(osc, 1, np.sqrt(beta**2 - k2 + 0j))
    up, down = np.exp(g * (x - half)), np.exp(-g * (x + half))
    den = 1 + np.exp(-2 * g * half)
    odd, even = (up - down) / den, (up + down) / den
    s, c = np.sin(p * x), np.cos(p * x)
    return (np.where(osc, s, odd), np.where(osc, p * c, g * even),
            np.where(osc, c, even), np.where(osc, -p * s, g * odd))


def outer_wavenumber(k2, beta):
    """Outgoing for open channels, decaying for closed ones."""
    return np.where(k2 > (beta**2).real, np.sqrt(k2 - beta**2 + 0j),
                    1j * np.sqrt(beta**2 - k2 + 0j))


def wall_matrix(g, beta, half):
    r1, r2 = g["r1"], g["r2"]
    s, ds, _, _ = core_functions(r1["kte"], beta, half, half)
    _, _, c, dc = core_functions(r1["ktm"], beta, half, half)
    q = outer_wavenumber(r2["kte"], beta)
    qm = outer_wavenumber(r2["ktm"], beta)
    ee = K0 * (g["te"] * (ds / r1["kte"])
               - (1j * q / r2["kte"])[:, None] * g["te"] * s)
    hh = -K0 * (g["psi12"] * (dc / r1["ktm"])
                - (1j * qm / r2["ktm"])[:, None] * g["tm"] * c)
    return np.block([[ee, beta * g["x"] * c], [beta * g["y"] * s, hh]])


def solve_mode(g, width):
    """Complex beta and core amplitudes (TM0 amplitude set to one)."""
    half, nte = width / 2, len(g["r1"]["kte"])
    n1 = np.sqrt(g["r1"]["ktm"][0]) / K0
    n2 = np.sqrt(g["r2"]["ktm"][0]) / K0
    rhs = np.zeros(2 * nte + 1, complex)
    rhs[nte] = 1

    def evaluate(beta):
        sol = np.linalg.solve(wall_matrix(g, beta, half), rhs)
        return 1 / sol[nte], sol / sol[nte]
    b0 = K0 * lateral_index(n1, n2, width) + 0j
    b1 = b0 * (1 + 1e-4 + 1e-5j)
    f0, (f1, vec) = evaluate(b0)[0], evaluate(b1)
    move = 1.0
    for _ in range(30):
        if f1 == f0:
            break
        move = -f1 * (b1 - b0) / (f1 - f0)
        b0, f0, b1 = b1, f1, b1 + move
        f1, vec = evaluate(b1)
        if abs(move) < 1e-11:
            break
    assert abs(move) < 1e-8, "mode search did not converge"
    assert n2 < b1.real / K0 < n1
    return b1, vec[:nte], vec[nte:]


def loss_db_cm(beta):
    return 2 * beta.imag * 10 / np.log(10) * 1e4


def find_null(g, guess):
    res = minimize_scalar(lambda w: solve_mode(g, w)[0].imag, method="bounded",
                          bounds=(0.85 * guess, 1.15 * guess),
                          options=dict(xatol=1e-5))
    assert 0.86 * guess < res.x < 1.14 * guess, "minimum lies at the search edge"
    return res.x, solve_mode(g, res.x)[0]


def radiated(g, width):
    """TE0 amplitude outside: solved value and leading-order source formula."""
    beta, a, c = solve_mode(g, width)
    half, k1, k2 = width / 2, g["r1"]["kte"], g["r2"]["kte"]
    s = core_functions(k1, beta, half, half)[0]
    even = core_functions(g["r1"]["ktm"], beta, half, half)[2]
    solved = g["te"][0] @ (s * a)
    source = -beta / K0 * (g["x"][0] @ (even * c))
    p, q = np.sqrt(k1[0] - beta**2), np.sqrt(k2[0] - beta**2)
    th = p * half
    formula = source * np.sin(th) / (p * np.cos(th) / k1[0]
                                     - 1j * q * np.sin(th) / k2[0])
    return solved, formula


def loss_from_te_flux(g, width, reach=8.0):
    """Loss from TE0 side flux divided by guided power, by field integration."""
    beta, a, c = solve_mode(g, width)
    half, r1, r2 = width / 2, g["r1"], g["r2"]

    def power_density(r, at, dat, ct, dct):
        hy = r["phi"] @ at
        ex = beta * K0 * (r["phi"] @ (at / r["kte"])) + r["dpsi"] @ (dct / r["ktm"])
        ey = (r["psi"] @ ct) / r["eps_c"]
        hx = r["dphi"] @ (dat / r["kte"]) - beta * K0 * (r["psi"] @ (ct / r["ktm"]))
        return 0.5 * (np.sum(r["dual"] * ex * hy.conj())
                      - np.sum(r["cell"] * ey * hx.conj())).real
    total = 0.0
    for t, w in zip(*np.polynomial.legendre.leggauss(40)):
        x = half * (t + 1) / 2
        s, ds, _, _ = core_functions(r1["kte"], beta, half, x)
        _, _, e, de = core_functions(r1["ktm"], beta, half, x)
        total += w * half / 2 * power_density(r1, s * a, ds * a, e * c, de * c)
    b = g["te"] @ (core_functions(r1["kte"], beta, half, half)[0] * a)
    d = g["tm"] @ (core_functions(r1["ktm"], beta, half, half)[2] * c)
    q, qm = outer_wavenumber(r2["kte"], beta), outer_wavenumber(r2["ktm"], beta)
    for t, w in zip(*np.polynomial.legendre.leggauss(200)):
        x = reach * (t + 1) / 2
        bt, dt = b * np.exp(1j * q * x), d * np.exp(1j * qm * x)
        total += w * reach / 2 * power_density(r2, bt, 1j * q * bt, dt, 1j * qm * dt)
    flux = 0.5 * K0 * (q[0] / r2["kte"][0]).real * abs(b[0] * np.exp(1j * q[0] * reach))**2
    return flux / total * 10 / np.log(10) * 1e4


# ---------- slab data and design widths ----------
nte1, nte2 = slab_index("TE", H_CORE), slab_index("TE", H_CORE - ETCH)
ntm1, ntm2 = slab_index("TM", H_CORE), slab_index("TM", H_CORE - ETCH)
rib = build(ETCH)
for exact, k2 in ((nte1, rib["r1"]["kte"][0]), (nte2, rib["r2"]["kte"][0]),
                  (ntm1, rib["r1"]["ktm"][0]), (ntm2, rib["r2"]["ktm"][0])):
    assert abs(np.sqrt(k2) / K0 - exact) < 5e-3
# only the TE0 wave may leave sideways
assert rib["r2"]["kte"][1] < (K0 * ntm2)**2 < rib["r2"]["kte"][0]
print(f"wavelength {LAM*1e3:.0f} nm, core {H_CORE*1e3:.0f} nm, etch {ETCH*1e3:.0f} nm")
print(f"refractive index: silicon {N_SI}, oxide {N_OX}")
print(f"TE0 slab index: core {nte1:.4f}, side {nte2:.4f}")
print(f"TM0 slab index: core {ntm1:.4f}, side {ntm2:.4f}")
print(f"TE0 overlap across the wall: {rib['te'][0, 0]:.5f}")

nulls = {}
for m in (1, 2):
    wd = design_width(m)
    nd = lateral_index(ntm1, ntm2, wd)
    w, beta = find_null(rib, wd)
    n = beta.real / K0
    core_te = np.sqrt(rib["r1"]["kte"][0]) / K0
    side_te = np.sqrt(rib["r2"]["kte"][0]) / K0
    wf, ws = magic(m, core_te, n), magic(m, side_te, n)
    assert abs(w / wf - 1) < 0.05
    nulls[m] = w
    print(f"m={m}: design width {wd*1e3:.1f} nm with N = {nd:.4f}")
    print(f"m={m}: full-vector null {w*1e3:.1f} nm with N = {n:.4f}")
    print(f"m={m}: formula at that N: {wf*1e3:.1f} nm (core TE), {ws*1e3:.1f} nm (side TE)")
    print(f"m={m}: null relative to core-TE formula {100*(w/wf-1):+.2f} %")
    if m == 1:
        print(f"TE ray angle to the rib axis {np.degrees(np.arccos(nd/nte1)):.1f} degrees")
        floor = loss_db_cm(beta)

# ---------- loss against width and depth of the null ----------
for w in (0.5, 0.6, 0.8, 0.9, 1.0, 1.1, 1.2, 1.3):
    print(f"loss at width {w*1e3:.0f} nm: {loss_db_cm(solve_mode(rib, w)[0]):.3f} dB/cm")
w1 = nulls[1]
w_mid = (nulls[1] + nulls[2]) / 2
peak = loss_db_cm(solve_mode(rib, w_mid)[0])
assert abs(floor) < 1e-4 * peak
print(f"loss midway between the nulls, {w_mid*1e3:.1f} nm: {peak:.3f} dB/cm")
print(f"loss at first null (numerical floor): {abs(floor):.1e} dB/cm")
off = {s: loss_db_cm(solve_mode(rib, w1 + s * 1e-3)[0]) for s in (-20, -10, 10, 20)}
growth = (off[-20] + off[20]) / (off[-10] + off[10])
assert abs(growth - 4) < 0.6
print(f"loss 10 nm below / above first null: {off[-10]:.4f} / {off[10]:.4f} dB/cm")
print(f"mean loss ratio, 20 nm to 10 nm error: {growth:.3f}")
flip = radiated(rib, w1 + 0.01)[0] / radiated(rib, w1 - 0.01)[0]
assert flip.real < -0.7 and abs(flip.imag) < 0.3
print(f"TE amplitude ratio across the null: {flip.real:.3f} {flip.imag:+.3f}i")

# ---------- source formula: a leading-order law, so its error must fall ----------
# with the etch depth; the finer grid gives the 5 nm etch two cells.
# The size of the error also depends strongly on the distance of the metal lids,
# so the percentages are not a property of the rib alone.
fine_ribs = {etch: build(etch, 0.0025) for etch in (0.020, 0.010, 0.005)}
for w in (0.5, 1.0):
    miss = []
    for etch, g in fine_ribs.items():
        solved, formula = radiated(g, w)
        miss.append(abs(formula / solved - 1))
    print(f"source-formula error at width {w*1e3:.0f} nm, etch 20 / 10 / 5 nm: "
          + " / ".join(f"{100*e:.2f}" for e in miss) + " %")
    assert miss[2] < miss[1] < miss[0]
    assert miss[2] < 0.5 * miss[0] and miss[2] < 0.10

# ---------- power balance: the TE slab wave carries the loss ----------
direct, by_flux = loss_db_cm(solve_mode(rib, 1.0)[0]), loss_from_te_flux(rib, 1.0)
print(f"loss at 1000 nm: from beta {direct:.4f}, from TE flux {by_flux:.4f} dB/cm")
assert abs(by_flux / direct - 1) < 0.02

# ---------- the magic formula must improve as the etch gets shallower ----------
errors = {}
for etch in (0.010, 0.020, 0.040):
    g = rib if etch == ETCH else build(etch)
    w, beta = (w1, solve_mode(rib, w1)[0]) if etch == ETCH else \
        find_null(g, design_width(1, etch=etch))
    wf = magic(1, np.sqrt(g["r1"]["kte"][0]) / K0, beta.real / K0)
    errors[etch] = w / wf - 1
    print(f"etch {etch*1e3:.0f} nm: null {w*1e3:.1f} nm, off formula {100*errors[etch]:+.2f} %")
assert abs(errors[0.010]) < abs(errors[0.020]) < abs(errors[0.040])
assert abs(errors[0.010]) < 0.5 * abs(errors[0.040])

# ---------- grid error and neglected effects ----------
fine = find_null(fine_ribs[0.020], w1)[0]
print(f"first null with core cells half as high: {fine*1e3:.1f} nm")
assert abs(fine / w1 - 1) < 0.005
base = design_width(1)
print(f"width shift, core and side 5 nm thicker: {(design_width(1, h=H_CORE+0.005)-base)*1e3:+.2f} nm")
print(f"width shift, wavelength +20 nm (fixed indices): {(design_width(1, lam=LAM+0.02)-base)*1e3:+.2f} nm")
DN_DT, HEAT = 1.8e-4, 50
print(f"width shift, silicon {HEAT} K warmer (rough {DN_DT:.1e} per K): "
      f"{(design_width(1, n_si=N_SI+DN_DT*HEAT)-base)*1e3:+.3f} nm")
slope = ETCH / np.tan(np.radians(80))
print(f"sideways run of one 80-degree wall: {slope*1e3:.2f} nm")
decay = K0 * np.sqrt(lateral_index(ntm1, ntm2, base)**2 - N_OX**2)
print(f"intensity factor across 2 um buried oxide: {np.exp(-2*decay*2.0):.1e}")
print("checks complete")
```

Running it gives:

```
wavelength 1550 nm, core 220 nm, etch 20 nm
refractive index: silicon 3.476, oxide 1.444
TE0 slab index: core 2.8478, side 2.7762
TM0 slab index: core 2.0533, side 1.8942
TE0 overlap across the wall: 0.99815
m=1: design width 755.4 nm with N = 1.9747
m=1: full-vector null 767.7 nm with N = 1.9801
m=1: formula at that N: 757.8 nm (core TE), 797.1 nm (side TE)
m=1: null relative to core-TE formula +1.30 %
TE ray angle to the rib axis 46.1 degrees
m=2: design width 1544.4 nm with N = 2.0201
m=2: full-vector null 1557.2 nm with N = 2.0227
m=2: formula at that N: 1547.5 nm (core TE), 1631.4 nm (side TE)
m=2: null relative to core-TE formula +0.63 %
loss at width 500 nm: 312.028 dB/cm
loss at width 600 nm: 141.016 dB/cm
loss at width 800 nm: 4.549 dB/cm
loss at width 900 nm: 59.671 dB/cm
loss at width 1000 nm: 129.148 dB/cm
loss at width 1100 nm: 163.990 dB/cm
loss at width 1200 nm: 147.380 dB/cm
loss at width 1300 nm: 95.027 dB/cm
loss midway between the nulls, 1162.4 nm: 159.239 dB/cm
loss at first null (numerical floor): 8.2e-10 dB/cm
loss 10 nm below / above first null: 0.4666 / 0.4523 dB/cm
mean loss ratio, 20 nm to 10 nm error: 3.995
TE amplitude ratio across the null: -0.985 -0.079i
source-formula error at width 500 nm, etch 20 / 10 / 5 nm: 20.68 / 11.05 / 5.71 %
source-formula error at width 1000 nm, etch 20 / 10 / 5 nm: 25.90 / 13.70 / 7.03 %
loss at 1000 nm: from beta 129.1480, from TE flux 129.1480 dB/cm
etch 10 nm: null 772.2 nm, off formula +0.67 %
etch 20 nm: null 767.7 nm, off formula +1.30 %
etch 40 nm: null 765.4 nm, off formula +2.39 %
first null with core cells half as high: 767.3 nm
width shift, core and side 5 nm thicker: +6.74 nm
width shift, wavelength +20 nm (fixed indices): +6.57 nm
width shift, silicon 50 K warmer (rough 1.8e-04 per K): -2.395 nm
sideways run of one 80-degree wall: 3.53 nm
intensity factor across 2 um buried oxide: 3.3e-10
checks complete
```
